SOLUTION KEY: INTERSYSTEM CROSSING ³E → ¹A₁ IN A MODEL NV⁻ CENTRE IN DIAMOND

QUESTION

A model NV⁻ centre of symmetry C3v crosses from ³E to ¹A₁ at 300 K. Find the golden-rule rate, averaged over the sublevels of ³E.

Premises and conventions
• Δ is the adiabatic gap: the minimum of ³E minus the minimum of ¹A₁. All modes are harmonic with equal frequencies in both states, so zero-point energies cancel in Δ.
• One accepting a₁ mode (frequency Ω, mass-weighted coordinate q) has its minimum at q = 0 in ³E and at q = d in ¹A₁. Its Huang-Rhys factor is S = Ωd²/(2ħ), and its relaxation energy is λ = Ω²d²/2 = SħΩ.
• One promoting e pair (frequency ω, mass-weighted coordinates Q) is undisplaced. Its linear Jahn-Teller coupling within ³E is set to zero.
• The coupling of a sublevel to ¹A₁ is V(Q) = V₀ + V₁Q, and v₁ = |V₁|√(ħ/2ω).
• Vibrations are thermal in the initial state, with occupations N (accepting) and n (promoting).
• The six sublevels of ³E are degenerate and equally populated.
• Each accepting-mode line is spread evenly over a width ħΩ centred on the line.

Assumed parameters: ħΩ = ħω = 65 meV, S = 3, Δ = 390 meV, |V₀| = 0.1 meV for the A₁ sublevel, v₁ = 0.05 meV for the E pair with m_s = ±1. Couplings of the m_s = 0 pair are set to zero. The rates below are those of this model.

Symmetry. The triplet spin functions transform as A₂ + E, so ³E splits into E (m_s = 0) and A₁ + A₂ + E (m_s = ±1). The spin-orbit operator is totally symmetric. At Q = 0 it therefore connects ¹A₁ to the A₁ sublevel alone. A term linear in an e coordinate connects ¹A₁ to E sublevels alone, each partner through its own component of Q. Hence A₁ crosses directly, the E pair crosses by vibronic induction, and A₂ does not cross in this model.

PART 1. A WRONG ATTEMPT (its answer is incorrect)

W1. For each sublevel,
k = (2π/ħ){|V₀|² ρ(ε) + v₁² [(n+1) ρ(ε − ħω) + n ρ(ε + ħω)]},
where ρ is the thermal Franck-Condon weighted density of the accepting mode.

W2. "The nuclei stand still during the electronic jump, so ε is the vertical gap at the ³E minimum":
ε = Δ − λ = 195 meV = 3ħΩ.

W3. With ρ(3ħΩ) for the direct path, and ρ(2ħΩ) and ρ(4ħΩ) for the induced path:
k(A₁) = 3.09 × 10⁸ s⁻¹
k(E) = 8.78 × 10⁷ s⁻¹ for each partner
average = [k(A₁) + 2k(E)]/6 = 8.07 × 10⁷ s⁻¹ (WRONG)

PART 2. THE SYMPTOM

Apply the same recipe to the reverse step, ¹A₁ to the A₁ sublevel. At the ¹A₁ minimum the vertical gap is −(Δ + λ) = −9ħΩ. The recipe then gives

k(forward)/k(reverse) = ρ(3ħΩ)/ρ(−9ħΩ) = 3.81 × 10¹¹.

The two states have equal vibrational partition functions, so detailed balance demands

k(forward)/k(reverse) = exp(Δ/k_BT) = 3.56 × 10⁶.

The recipe misses this by a factor of 1.07 × 10⁵. A change of |V₀| cannot repair it, because |V₀|² cancels in the ratio.

PART 3. THE FAULTY LINE

The fault is W2. The density ρ contains the overlaps between displaced vibrational states, with each state's vibrational energy counted from its own minimum. Its mean energy is already λ. Subtracting λ from the gap as well counts the relaxation twice. The argument of ρ must be the adiabatic gap, ε = Δ.

PART 4. THE MENDED DERIVATION

Step 1: golden rule. With initial vibrational states i of weight P_i and final states f,
k = (2π/ħ) Σ P_i |⟨f|V₀ + V₁Q|i⟩|² δ(Δ + ε_i − ε_f),
where ε_i and ε_f are counted from the respective minima.

Step 2: promoting mode. It is undisplaced and keeps its frequency, so
⟨m′|V₀ + V₁Q|m⟩ = V₀ δ(m′,m) + V₁√(ħ/2ω) [√(m+1) δ(m′,m+1) + √m δ(m′,m−1)].
The three terms lead to different final states, so no cross terms arise. Thermal averaging replaces m by n. The accepting mode must take up Δ, Δ − ħω or Δ + ħω respectively:

k = (2π/ħ){|V₀|² ρ(Δ) + |V₁|² (ħ/2ω) [(n+1) ρ(Δ − ħω) + n ρ(Δ + ħω)]}.

Step 3: generating function. Before the lines are spread,
ρ(ε) = (1/2πħ) ∫ dt exp(iεt/ħ) G(t), with G(t) = ⟨exp(iH_i t/ħ) exp(−iH_f t/ħ)⟩.
Here H_f = D H_i D†, where D = exp[√S(a† − a)] shifts the oscillator. Then G is the thermal mean of a product of two shifts, by √S exp(iΩt) and by −√S. Their product is exp(−iS sin Ωt) times a single shift by γ, with |γ|² = 2S(1 − cos Ωt). The thermal mean of a shift by γ is exp[−|γ|²(N + ½)]. Therefore

G(t) = exp{−S(2N+1) + S(N+1) exp(−iΩt) + SN exp(iΩt)}.

Step 4: line weights. Expanding G in powers of exp(−iΩt) gives lines at ε = pħΩ with weights
W_p = exp[−S(2N+1)] [(N+1)/N]^(p/2) I_p(2S√(N(N+1))),
where I_p is the modified Bessel function. With the stated spreading, ρ(pħΩ) = W_p/(ħΩ).

Step 5: check against the symptom. Since I_−p = I_p and N/(N+1) = exp(−ħΩ/k_BT), W_−p = W_p exp(−pħΩ/k_BT). The reverse step has argument −Δ, so the ratio of direct rates is exp(Δ/k_BT), as required.

Step 6: numbers. Now Δ = 6ħΩ, and N = n = 0.0880.

p      W_p
5      0.105
6      0.0557
7      0.0256

Direct, A₁ sublevel:
k(A₁) = (2π/ħ)|V₀|² W₆/(ħΩ) = 8.18 × 10⁷ s⁻¹

Vibronically induced, each E partner:
k(E) = (2π/ħ) v₁² [(n+1)W₅ + nW₇]/(ħΩ) = 4.26 × 10⁷ s⁻¹

Average over the six equally populated sublevels:
k = [k(A₁) + 2k(E)]/6 = 2.78 × 10⁷ s⁻¹ (CORRECT)

PART 5. SIZE OF THE ERROR

In this model of the ³E → ¹A₁ crossing, the vertical gap makes the rates too large by these factors:
direct path: W₃/W₆ = 3.77
induced path: 2.06
sublevel average: 2.90

The first two factors do not depend on the assumed couplings, which cancel in them. They do depend on the assumed S, Δ and mode energies. The factor for the average also depends on the ratio v₁/|V₀|.

MARKING (10 marks)
Symmetry of the sublevels: 2. Promoting-mode factors: 2. Generating function and line weights: 3. Adiabatic gap as the argument of ρ: 2. Averaged rate: 1. An answer that follows W2 loses the 2 marks for the gap and the mark for the rate.